# Critical Thickness for Grooving Through a Film of Strip Grains: a numerical check

```python
"""
Result under test: a film of initial thickness h, made of equal strip grains of
width L on a flat rigid substrate, has grooves that reach the substrate when
    h/L < f(theta) = (theta - sin(theta) cos(theta)) / (4 sin(theta)^2).
theta : surface inclination at the groove root, sin(theta) = g_gb/(2 g_s)
g_s, g_gb, g_i, g_sub : energies of film surface, grain boundary,
        film/substrate interface and bare substrate surface (J/m^2)
psi   : Young contact angle of the film material on the substrate
B     : surface-diffusion coefficient in normal velocity = B * d2(curvature)/ds2
Numerical profiles use L = 1, B = 1 and cover half a grain, root at x = 0.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar, root


def critical_ratio(angle):
    return (angle - np.sin(angle) * np.cos(angle)) / (4 * np.sin(angle) ** 2)


def cap_ratio(angle):
    """Mean height / diameter of a spherical cap with the given edge angle."""
    c = np.cos(angle)
    return (2 - 3 * c + c ** 3) / (6 * np.sin(angle) ** 3)


def arc_height(x, angle):
    """Height above the chord of a circular arc, chord from x = 0 to x = 1."""
    radius = 1 / (2 * np.sin(angle))
    return np.sqrt(radius ** 2 - (x - 0.5) ** 2) - radius * np.cos(angle)


def length_gradient(y, dx):
    """Gradient of polygon length with respect to node heights, and slopes."""
    slope = np.diff(y) / dx
    sine = slope / np.sqrt(1 + slope ** 2)
    gradient = np.zeros_like(y)
    gradient[:-1] -= sine
    gradient[1:] += sine
    return gradient, slope


def make_grid(cells):
    dx = 0.5 / cells
    weights = np.full(cells + 1, dx)
    weights[[0, -1]] = dx / 2
    return np.linspace(0, 0.5, cells + 1), dx, weights


def evolve(sin_root, t_end, depth_mark=None, cells=40):
    """Nonlinear surface diffusion from a flat surface at height zero."""
    x, dx, weights = make_grid(cells)

    def rate(t, y):
        gradient, slope = length_gradient(y, dx)
        gradient[0] += sin_root          # half the boundary energy / g_s
        potential = gradient / weights
        flux = -np.diff(potential) / dx / np.sqrt(1 + slope ** 2)
        change = np.zeros_like(y)
        change[:-1] -= flux
        change[1:] += flux
        return change / weights

    events = None
    if depth_mark is not None:
        def events(t, y):
            return y[0] + depth_mark
    result = solve_ivp(rate, (0, t_end), np.zeros(cells + 1), method="BDF",
                       rtol=1e-7, atol=1e-10, events=events)
    assert result.success
    return x, result


# Segment area and cap volume by quadrature of the surface height.
for degrees in (10, 35, 70):
    a = np.radians(degrees)
    area = quad(lambda x: arc_height(x, a), 0, 1)[0]
    assert abs(area - critical_ratio(a)) < 1e-8
    volume = quad(lambda r: 2 * np.pi * r * arc_height(0.5 + r, a), 0, 0.5)[0]
    assert abs(volume / (np.pi / 4) - cap_ratio(a)) < 1e-8

# Symbolic derivative, energy slope, and limits.
p, q = sp.symbols("p q", positive=True)
f_sym = (p - sp.sin(p) * sp.cos(p)) / (4 * sp.sin(p) ** 2)
f_slope = (sp.sin(p) - p * sp.cos(p)) / (2 * sp.sin(p) ** 3)
assert sp.simplify(sp.diff(f_sym, p) - f_slope) == 0
energy = p / sp.sin(p) - 2 * sp.sin(q) * f_sym     # per g_s L, constant dropped
energy_slope = 2 * f_slope * (sp.sin(p) - sp.sin(q))
assert sp.simplify(sp.diff(energy, p) - energy_slope) == 0
small = sp.series(f_sym, p, 0, 5).removeO()
assert sp.simplify(small - p / 6 - p ** 3 / 45) == 0
assert sp.simplify(f_sym.subs(p, sp.pi / 2) - sp.pi / 8) == 0

# Rough round inputs in the regime of a thin NiSi contact film on silicon.
width_nm, thin_nm, thick_nm = 300.0, 10.0, 20.0
g_s, g_gb, g_i, g_sub = 1.0, 0.5, 0.7, 1.2
anneal_C, anneal_s = 600.0, 30.0
layer_nm, unit_volume_nm3 = 0.3, 0.024
stress_GPa, modulus_GPa = 0.3, 150.0

theta = np.arcsin(g_gb / (2 * g_s))
ratio = critical_ratio(theta)
critical_nm = ratio * width_nm
assert thin_nm < critical_nm < thick_nm

# Evolution from flat: final depth, final shape, and absence of overshoot.
depth_rows = []
touch_time = None
for angle in (theta, np.radians(30), np.radians(60)):
    mark = thin_nm / width_nm if angle == theta else None
    x, run = evolve(np.sin(angle), 0.03, mark)
    final = run.y[:, -1]
    depth = -final[0]
    assert abs(depth / critical_ratio(angle) - 1) < 3e-3   # grid error
    assert np.max(np.abs(final - final[0] - arc_height(x, angle))) < 1e-3
    assert np.max(np.diff(run.y[0])) < 1e-6               # integrator noise
    depth_rows.append((np.degrees(angle), depth, critical_ratio(angle)))
    if mark is not None:
        assert len(run.t_events[0]) == 1
        touch_time = run.t_events[0][0]

# Small-slope series against the nonlinear evolution at an intermediate time.
tiny, t_mid = 0.05, 1e-4
_, run = evolve(np.sin(tiny), t_mid)
n = np.arange(1, 20001)
series_depth = np.sum(tiny / (np.pi * n) ** 2
                      * (1 - np.exp(-(2 * np.pi * n) ** 4 * t_mid)))
evolved_depth = -run.y[0, -1]
assert abs(evolved_depth / series_depth - 1) < 0.015      # grid error

# Gap opening after contact: energy of an island with fixed area.
psi = np.arccos((g_sub - g_i) / g_s)
area_nm2 = thin_nm * width_nm


def edge_angle(w):
    return brentq(lambda a: critical_ratio(a) - area_nm2 / w ** 2,
                  1e-3, np.pi / 2, xtol=1e-14)


def island_energy(w):
    a = edge_angle(w)
    return g_s * w * a / np.sin(a) + (g_i - g_sub) * w


phi = edge_angle(width_nm)
step = 0.05
numeric_slope = (island_energy(width_nm + step)
                 - island_energy(width_nm - step)) / (2 * step)
formula_slope = g_s * (np.cos(phi) - np.cos(psi))
assert abs(numeric_slope - formula_slope) < 1e-5
assert phi < psi and numeric_slope > 0
island_nm = np.sqrt(area_nm2 / critical_ratio(psi))
best = minimize_scalar(island_energy, bounds=(0.32 * width_nm, width_nm),
                       method="bounded", options={"xatol": 1e-6})
assert abs(best.x / island_nm - 1) < 1e-4

# Mobile lower interface: equilibrium of two discretized surfaces.
theta_i = np.arcsin(g_gb / (2 * g_i))
cells = 30
_, dx, weights = make_grid(cells)


def two_surface_balance(v):
    top, bottom = v[:cells + 1], v[cells + 1:2 * cells + 2]
    force_top = g_s * length_gradient(top, dx)[0]
    force_bottom = g_i * length_gradient(bottom, dx)[0]
    force_top[0] += g_gb / 2
    force_bottom[0] -= g_gb / 2
    return np.concatenate((force_top - v[-2] * weights,
                           force_bottom - v[-1] * weights,
                           [weights @ top, weights @ bottom]))


balance = root(two_surface_balance, np.zeros(2 * cells + 4))
assert np.max(np.abs(balance.fun)) < 1e-7
lost_thickness = balance.x[cells + 1] - balance.x[0]
double_ratio = ratio + critical_ratio(theta_i)
assert abs(lost_thickness / double_ratio - 1) < 5e-3      # grid error

# Diffusivity for contact within the anneal, and remaining size estimates.
kT = constants.k * (anneal_C + constants.zero_Celsius)
B_needed = touch_time * (width_nm * 1e-9) ** 4 / anneal_s
D_needed = B_needed * kT / (layer_nm * 1e-9 * unit_volume_nm3 * 1e-27 * g_s)
capillary_MPa = g_gb / (width_nm * 1e-9) / 1e6
elastic_MPa = stress_GPa ** 2 / (2 * modulus_GPa) * 1e3
low_nm, high_nm = [width_nm * critical_ratio(np.arcsin(s * g_gb / (2 * g_s)))
                   for s in (0.8, 1.2)]

print("INPUTS (rough, round)")
print(f"grain width L = {width_nm:.0f} nm")
print(f"film thicknesses = {thin_nm:.0f} nm and {thick_nm:.0f} nm")
print(f"surface energy = {g_s:.2f} J/m^2, boundary energy = {g_gb:.2f} J/m^2")
print(f"interface energy = {g_i:.2f} J/m^2, bare Si = {g_sub:.2f} J/m^2")
print(f"anneal = {anneal_C:.0f} C for {anneal_s:.0f} s")
print(f"diffusing layer = {layer_nm:.1f} nm, unit volume = {unit_volume_nm3:.3f} nm^3")
print(f"film stress = {stress_GPa:.1f} GPa, modulus = {modulus_GPa:.0f} GPa")
print("CRITERION")
print(f"groove angle theta = {np.degrees(theta):.2f} deg = {theta:.5f} rad")
print(f"sin theta = {np.sin(theta):.5f}, cos theta = {np.cos(theta):.5f}")
print(f"critical ratio f(theta) = {ratio:.5f}")
print(f"small-angle value theta/6 = {theta / 6:.5f}")
print(f"critical thickness = {critical_nm:.2f} nm")
print(f"critical width, {thin_nm:.0f} nm film = {thin_nm / ratio:.0f} nm")
print(f"critical width, {thick_nm:.0f} nm film = {thick_nm / ratio:.0f} nm")
print(f"root height left, {thick_nm:.0f} nm film = {thick_nm - critical_nm:.2f} nm")
print("EVOLUTION FROM FLAT: angle (deg), final depth/L, f(angle)")
for row in depth_rows:
    print(f"  {row[0]:.2f}  {row[1]:.5f}  {row[2]:.5f}")
print(f"series check: theta = {tiny:.2f} rad, B t/L^4 = {t_mid:.1e}")
print(f"  depth/L evolved = {evolved_depth:.6f}, series = {series_depth:.6f}")
print(f"AFTER CONTACT, {thin_nm:.0f} nm film")
print(f"edge angle at contact width L = {np.degrees(phi):.2f} deg")
print(f"Young contact angle = {np.degrees(psi):.2f} deg")
print(f"dE/dw at w = L: {numeric_slope:.4f} J/m^2")
print(f"equilibrium width of a uniform strip island = {island_nm:.1f} nm")
print(f"contact time B t/L^4 = {touch_time:.3e}")
print(f"surface diffusivity needed = {D_needed * 1e4:.2e} cm^2/s")
print("NEGLECTED EFFECTS")
print(f"interface groove angle = {np.degrees(theta_i):.2f} deg")
print(f"two-sided critical ratio = {double_ratio:.5f}")
print(f"  from two-surface equilibrium = {lost_thickness:.5f}")
print(f"two-sided critical thickness = {double_ratio * width_nm:.2f} nm")
print(f"critical thickness, isolated circular cap (not a grain tiling) = {cap_ratio(theta) * width_nm:.2f} nm")
print(f"cap/strip ratio = {cap_ratio(theta) / ratio:.3f}")
print(f"critical thickness, boundary energy -20% = {low_nm:.2f} nm")
print(f"critical thickness, boundary energy +20% = {high_nm:.2f} nm")
print(f"capillary pressure = {capillary_MPa:.2f} MPa")
print(f"elastic energy density, uniaxial stress = {elastic_MPa:.2f} MPa")
print(f"elastic/capillary ratio = {elastic_MPa / capillary_MPa:.2f}")
print("PASS")
```

It prints:

```
INPUTS (rough, round)
grain width L = 300 nm
film thicknesses = 10 nm and 20 nm
surface energy = 1.00 J/m^2, boundary energy = 0.50 J/m^2
interface energy = 0.70 J/m^2, bare Si = 1.20 J/m^2
anneal = 600 C for 30 s
diffusing layer = 0.3 nm, unit volume = 0.024 nm^3
film stress = 0.3 GPa, modulus = 150 GPa
CRITERION
groove angle theta = 14.48 deg = 0.25268 rad
sin theta = 0.25000, cos theta = 0.96825
critical ratio f(theta) = 0.04248
small-angle value theta/6 = 0.04211
critical thickness = 12.74 nm
critical width, 10 nm film = 235 nm
critical width, 20 nm film = 471 nm
root height left, 20 nm film = 7.26 nm
EVOLUTION FROM FLAT: angle (deg), final depth/L, f(angle)
  14.48  0.04247  0.04248
  30.00  0.09057  0.09059
  60.00  0.20462  0.20473
series check: theta = 0.05 rad, B t/L^4 = 1.0e-04
  depth/L evolved = 0.003889, series = 0.003894
AFTER CONTACT, 10 nm film
edge angle at contact width L = 11.40 deg
Young contact angle = 60.00 deg
dE/dw at w = L: 0.4803 J/m^2
equilibrium width of a uniform strip island = 121.1 nm
contact time B t/L^4 = 6.825e-04
surface diffusivity needed = 3.09e-09 cm^2/s
NEGLECTED EFFECTS
interface groove angle = 20.92 deg
two-sided critical ratio = 0.10445
  from two-surface equilibrium = 0.10442
two-sided critical thickness = 31.33 nm
critical thickness, isolated circular cap (not a grain tiling) = 9.58 nm
cap/strip ratio = 0.752
critical thickness, boundary energy -20% = 10.12 nm
critical thickness, boundary energy +20% = 15.43 nm
capillary pressure = 1.67 MPa
elastic energy density, uniaxial stress = 0.30 MPa
elastic/capillary ratio = 0.18
PASS
```
